# Logarithmic Electron Trapping in Oxides by Soft Mutual Repulsion

**Q:** Electrons are driven through an oxide and some are trapped. The trapped ones repel those that come later. How does the trapped charge then grow with the injected fluence? I would expect it simply to saturate.

**A:** It depends on how the repulsion acts, so the model must be fixed first. Let a sheet parallel to the electrodes hold $N$ neutral traps per cm², each with capture cross-section $\sigma_0$. The fluence $F$ is the number of electrons injected per cm², spread evenly over the area, and $Q=qF$ is the injected charge per cm², with $q>0$. The trapped density is $n$. With no charge trapped, a passing electron is captured with probability

$$P_0=\sigma_0N\ll1 .$$

Now let a trapped electron multiply the chance of capture at lateral distance $r$ by $1-w(r)$, where $0\le w\le1$. The electrons still arrive evenly: $w$ lowers the chance that one is captured as it passes, and does not turn it aside to another trap. With $M$ electrons trapped at positions $\mathbf r_i$ in an area $A$, the local factor and its area average are

$$f(\mathbf r)=\prod_{i=1}^{M}\left[1-w(\mathbf r-\mathbf r_i)\right],\qquad \Phi=\frac1A\int f\,d^2r .$$

If the traps are closely spaced compared with the range of $w$, and few are filled, the next electron is captured with probability $P_0\Phi$. Everything turns on how $\Phi$ depends on $n=M/A$.

**Q:** That looks easy. Blocking regions thrown down at random leave a fraction $e^{-an}$ open, where $a=\int w\,d^2r$. Is that not the answer?

**A:** It would be if the trapped electrons sat at independent random positions. They do not: each was captured preferentially where its predecessors had left the oxide open. Hard exclusion shows how much this can matter. Let $w=1$ inside a radius $R$ and zero outside. No two trapped electrons can then be closer than $R$, so discs of radius $R/2$ drawn around them do not overlap. In a large area this requires

$$n\pi(R/2)^2\le1,\qquad\text{so}\qquad an=n\pi R^2\le4 .$$

The charge is bounded, and your expectation of saturation is right for that case. An exponential capture rate needs a different kind of repulsion.

**Q:** Which kind? And can you show it without assuming independent positions?

**A:** Weak repulsion over a wide area, so that many regions of influence overlap. The exponential can be trapped between two bounds.

For the lower bound, take the logarithm of $f$, which turns the product into a sum, and average over the area:

$$\langle\ln f\rangle=\frac MA\int\ln(1-w)\,d^2r=-bn,\qquad b=-\int\ln(1-w)\,d^2r .$$

Positions have dropped out. For any number $y$ and any constant $m$, the exponential lies above its tangent, $e^y\ge e^m(1+y-m)$. Put $y=\ln f$ and $m=\langle\ln f\rangle$ and average; the term $y-m$ averages to zero. Hence

$$\Phi=\langle e^{\ln f}\rangle\ge e^{-bn}.$$

**Q:** And the upper bound? There the preference for open places must enter.

**A:** It does. The next capture happens at $\mathbf r'$ with probability density $f(\mathbf r')/(A\Phi)$, and it changes $f(\mathbf r)$ by $-w(\mathbf r-\mathbf r')f(\mathbf r)$. The mean change of $\Phi$ is therefore

$$\overline{\Delta\Phi}=-\frac1{A^2\Phi}\iint f(\mathbf r)\,w(\mathbf r-\mathbf r')\,f(\mathbf r')\,d^2r\,d^2r' .$$

Take $A$ periodic and write $f=\sum_{\mathbf k}f_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}$ and $w_{\mathbf k}=\int w\,e^{-i\mathbf k\cdot\mathbf r}d^2r$. The double integral becomes $A\sum_{\mathbf k}w_{\mathbf k}|f_{\mathbf k}|^2$. If no $w_{\mathbf k}$ is negative, this sum is at least its $\mathbf k=0$ term. Since $f_0=\Phi$ and $w_0^{\rm F}\equiv w_{\mathbf k=0}=a$, that term is $Aa\Phi^2$, and

$$\overline{\Delta\Phi}\le-\frac aA\,\Phi .$$

Averaging over histories and repeating this $M$ times from $\Phi=1$ gives

$$\overline{\Phi}\le\left(1-\frac aA\right)^M\le e^{-aM/A}=e^{-an}.$$

In an area containing many independent patches I take $\Phi$ to be close to its mean, so that $e^{-bn}\le\Phi\le e^{-an}$ may be used for one sample.

**Q:** Two bounds help if they are close. Are they?

**A:** Take a Gaussian, $w=w_0e^{-r^2/2s^2}$, where $w_0$ is now the strength at the centre. Its Fourier transform is another Gaussian and is positive, as required. The first area is

$$a=2\pi w_0\int_0^\infty r\,e^{-r^2/2s^2}dr=2\pi s^2w_0 .$$

For the second, expand $-\ln(1-w)=\sum_{m\ge1}w^m/m$. The integral of $w^m$ is $2\pi s^2w_0^m/m$, because the exponent is $m$ times larger. Thus

$$b=2\pi s^2\sum_{m\ge1}\frac{w_0^m}{m^2},\qquad \frac ba=1+\frac{w_0}4+\frac{w_0^2}9+\dots$$

The ratio of the bounds is $e^{-(b-a)n}$, so they agree when $(b-a)n\approx w_0\,an/4\ll1$. This is enough to secure the exponential law: a small $w_0$, and an $an$ not so large as to undo that.

As a test, electrons were injected one by one into a periodic array of $120\times120$ traps with $w_0=0.05$, each capture drawn at random with the local factors. At $an=1$, 2 and 3 the mean rate factor over four runs was 0.366, 0.133 and 0.048. The lower bounds are 0.363, 0.132 and 0.048, and the upper bounds 0.368, 0.135 and 0.050.

**Q:** Very well, I accept $\Phi=e^{-an}$ for soft repulsion. What growth follows?

**A:** A small fluence $dF$ brings $A\,dF$ electrons, each captured with probability $P_0e^{-an}$. Dividing the captures by $A$ gives

$$\frac{dn}{dF}=P_0e^{-an}.$$

Multiply by $e^{an}$ and integrate from $n=0$ at $F=0$:

$$\int_0^ne^{an'}dn'=P_0\int_0^FdF'\quad\Rightarrow\quad\frac{e^{an}-1}a=P_0F .$$

Solving for $n$,

$$n(F)=\frac1a\ln\left(1+\frac F{F_0}\right),\qquad F_0=\frac1{aP_0}.$$

**Q:** There is a 1 inside the logarithm. Is the growth logarithmic or not?

**A:** Not at first. For $F\ll F_0$, $\ln(1+y)\approx y$ gives $n\approx F/(aF_0)=P_0F$: the electrons do not yet affect one another, and $a$ cancels. For $F\gg F_0$, take out the large factor:

$$n=\frac1a\ln\frac F{F_0}+\frac1a\ln\left(1+\frac{F_0}F\right).$$

The last term is at most $F_0/(aF)$ and dies away. The local slope per decade follows from $d\log_{10}F=dF/(F\ln10)$:

$$\frac{dn}{d\log_{10}F}=F\ln10\,\frac{dn}{dF}=\frac{\ln10}a\,\frac F{F+F_0}.$$

The limit $\ln10/a$ has a direct meaning. It is the added density that cuts the capture rate by ten, so the next equal step costs ten times the fluence. In this regime $P_0$ shifts the curve along the logarithmic axis and leaves its slope alone.

**Q:** A logarithm has no ceiling, but you have only $N$ traps.

**A:** The law requires $n\ll N$. If filled traps drop out, the rate is

$$\frac{dn}{dF}=\sigma_0(N-n)e^{-an}.$$

Separate the variables and put $u=a(N-n)$, so that $dn=-du/a$, $N-n=u/a$ and $e^{an}=e^{aN}e^{-u}$. The factors of $a$ cancel and the minus sign reverses the limits:

$$\sigma_0F=\int_0^n\frac{e^{an'}dn'}{N-n'}=e^{aN}\int_{a(N-n)}^{aN}\frac{e^{-u}}u\,du
=e^{aN}\left[E_1(a(N-n))-E_1(aN)\right],$$

where $E_1(x)=\int_x^\infty e^{-u}u^{-1}du$. As $n$ nears $N$, this law gives the rate $\sigma_0e^{-aN}(N-n)$, which vanishes with the last empty trap: the logarithmic range has ended. Close to full filling the law is only a rough guide. The factor $e^{-an}$ is secured there only if $w_0aN/4\ll1$, and traps at random places do not all share one local factor.

While $n\ll N$, the loss can be found by expanding $1/(1-n'/N)\approx1+n'/N$:

$$P_0F\approx\frac{e^{an}-1}a+\frac1N\left[\frac{n\,e^{an}}a-\frac{e^{an}-1}{a^2}\right].$$

For $e^{an}\gg1$ this is $aP_0F\approx e^{an}[1+(n-1/a)/N]$. Taking the logarithm to first order in $1/N$, the density changes by

$$\delta n\approx-\frac{n-1/a}{aN}.$$

The relative loss is thus $[1-1/(an)]/(aN)$, which is below $1/(aN)$.

**Q:** Give me numbers for an oxide I could recognise.

**A:** Consider 100 nm of thermal SiO₂ at 300 K, with hot electrons injected from the silicon and the cathode field held at 1 MV/cm. I choose rough parameters: $N=10^{13}$ cm⁻², $\sigma_0=3\times10^{-18}$ cm², $w_0=0.05$ and $s=30$ nm. Then

$$a=2\pi(30\ \text{nm})^2(0.05)=283\ \text{nm}^2,\qquad \frac1a=3.54\times10^{11}\ \text{cm}^{-2},$$

$$P_0=(3\times10^{-18})(10^{13})=3\times10^{-5},\qquad F_0=\frac{3.54\times10^{11}}{3\times10^{-5}}=1.18\times10^{16}\ \text{cm}^{-2}.$$

Multiplied by $q$, $F_0$ corresponds to 1.9 mC/cm². At $Q=100$ mC/cm² the fluence is $6.24\times10^{17}$ cm⁻² and $F/F_0=52.9$, so

$$n=(3.54\times10^{11})\ln53.9=1.41\times10^{12}\ \text{cm}^{-2}.$$

At 10 mC/cm² the same steps give $(3.54\times10^{11})\ln6.29=6.5\times10^{11}$ cm⁻², and at 1 mC/cm² they give $1.5\times10^{11}$ cm⁻². The first tenfold increase multiplies the charge by 4.3, the second by only 2.2. The slope at the end is $8.0\times10^{11}$ cm⁻² per decade, close to the limit of $8.1\times10^{11}$.

The simulation described above, with filled traps left available so as to isolate the repulsion, gave $1.49\times10^{11}$, $6.52\times10^{11}$ and $1.408\times10^{12}$ cm⁻² at the three fluences. With hard discs instead, of radius $R$ equal to three trap spacings (about 9.5 nm), at the same $N$, $\sigma_0$ and largest fluence, it reached $an=1.9$, where the logarithmic law with the discs' own area asks for 4.0.

**Q:** An engineer measures volts, not trapped electrons.

**A:** Put the cathode at $x=0$ and the gate at $x=d$. Let $E=d\phi/dx$ be the field, counted positive when it drives electrons towards the gate. For trapped electrons of volume density $\nu(x)$, Poisson's equation gives $dE/dx=q\nu/\varepsilon$: the field rises towards the gate. With the cathode field $E_c$ held fixed, the oxide voltage is

$$V=\int_0^dE\,dx=E_cd+\frac q\varepsilon\int_0^d\nu(x')(d-x')\,dx'
=E_cd+\frac{qn(d-x_c)}\varepsilon .$$

The factor $d-x'$ is the distance over which charge at $x'$ raises the field, and $x_c$ is the charge centroid. For a central sheet $x_c=d/2$, and with $\varepsilon=3.9\,\varepsilon_0=3.45\times10^{-13}$ F/cm the added voltage at the largest fluence is

$$\Delta V=\frac{qnd}{2\varepsilon}=\frac{(1.60\times10^{-19})(1.41\times10^{12})(10^{-5})}{2(3.45\times10^{-13})}\approx3.3\ \text{V}.$$

At 1 and 10 mC/cm² it is 0.35 and 1.5 V.

**Q:** That is a third of the original 10 V. Surely so much charge upsets your constant parameters.

**A:** It raises the field at the gate to 1.65 MV/cm, and the mean of the fields on the two sides of the sheet to 1.33 MV/cm. Suppose $\sigma_0$ varied inversely with field. Applying the final sheet field from the start lowers $n$ by 7%. The logarithm softens the effect of a 25% cut in $P_0$.

The other effects sized here are smaller. Filling reaches 14% of the traps, but lowers $n$ by only 2.7%; the estimate above gives $(14.1-3.5)\times10^{11}/28=3.8\times10^{10}$ cm⁻², which agrees. Using $b$ in place of $a$ lowers $n$ by 1%. If each injected electron created $10^{-7}$ new traps, a rough assumed yield, their number would be 0.6% of $N$. The gate field remains well below a rough breakdown field of 10 MV/cm.

**Q:** Might the trapped electrons escape during the stress?

**A:** At 10 µA/cm² the stress lasts $10^4$ s. For an assumed trap depth $U=2.5$ eV and attempt rate $10^{13}$ s⁻¹, the thermally emitted fraction is the attempt rate times the time times $e^{-U/k_BT}$, about $10^{-25}$. For tunnelling, the barrier $U-qEx$ vanishes at $x=U/(qE)$, and the exponent is

$$\frac2\hbar\int_0^{U/qE}\sqrt{2m(U-qEx)}\,dx=\frac{4\sqrt{2m}\,U^{3/2}}{3\hbar qE}.$$

The emitted fraction is the same attempt rate times the time, multiplied by $e$ to the power of minus this exponent. With $m=0.42\,m_e$ and the gate field, it is about $10^{-29}$. An electron can also be raised by heat through part of the depth, say $u$, and tunnel from there. This replaces $U$ by $U-u$ in the tunnelling exponent and adds a factor $e^{-u/k_BT}$. The most favourable $u$ is about 1.6 eV and gives a fraction of about $10^{-20}$, the largest of the three but still negligible. These figures hold for deep traps; a shallower level changes the exponents and must be assessed anew. Release by the impact of passing hot electrons is not included.

**Q:** Where does $w$ come from? You have chosen it, not derived it.

**A:** Yes, and a transport calculation would be needed to derive it. The range can at least be compared with the electrostatics of electrodes held at fixed voltage. Between two conducting plates the potential of a charge is a sum of modes $\sin(j\pi x/d)$, and Laplace's equation makes mode $j$ decay laterally as $e^{-j\pi r/d}$, apart from a slower factor. The longest decay length is $d/\pi=32$ nm, close to the chosen $s$. Summing the image charges gives a repulsion energy of 7.5 meV at $r=s$ for a charge at mid-oxide. That is small for a hot electron with a few tenths of an eV or more, so the effect of one trapped charge on capture there should be weak, but the energy alone gives neither the size nor the sign of $w$. The sum over all trapped charges is not small: at fixed voltage it raises the electron energy at the sheet by $q^2nd/4\varepsilon\approx1.6$ eV at the largest fluence. With the cathode field held fixed, as in the example, the gate voltage rises and cancels this mean part everywhere between the cathode and the sheet, and only local fluctuations remain. Since $a$ is the area integral of $w$, a $w$ proportional to the repulsion energy met on the way to the sheet would lose its uniform part under that condition. The plate argument therefore does not support the chosen $w$ for fixed-field stress. Sideways deflection would not be enough: the current is conserved, so electrons turned away from one trap reach others, and over a uniform sheet with few traps filled the total capture stays nearly the same. The law needs a real drop in the chance of capture per passing electron, and that is assumed here. Close to the trapped electron the Coulomb energy is much larger, and the Gaussian leaves out that strong core.

**Q:** If I measure a straight line against $\log F$, have I then proved repulsion?

**A:** No. Suppose there is no repulsion, but the traps have many cross-sections, with $g$ traps per cm² in each unit of $\ln\sigma$ between $\sigma_1$ and $\sigma_2$. Each group fills as $1-e^{-\sigma F}$, so

$$\frac{dn}{d\ln F}=g\int_{\sigma_1}^{\sigma_2}\sigma F\,e^{-\sigma F}\frac{d\sigma}\sigma
=g\left(e^{-\sigma_1F}-e^{-\sigma_2F}\right).$$

For $1/\sigma_2\ll F\ll1/\sigma_1$ this is the constant $g$, again a logarithm. The two models differ when $N$ is changed with everything else fixed: the slope $g$ scales with $N$, while the repulsion slope $1/a$ does not. To see this, each measurement must have $n\ll N$ and also $F\gg F_0$, since $F_0$ itself depends on $N$.

**Q:** How far, then, should I trust the example for a real oxide?

**A:** As an illustration of what such a $w$ would do in a thick oxide under low-field injection, not as evidence that it acts there, nor as a prediction for a given wafer. The assumed $N$ is high for good thermal oxide. With $N=10^{12}$ cm⁻² and the other parameters unchanged, the logarithmic law would fill 65% of the traps at 100 mC/cm² and would call for more electrons than there are traps beyond about 300 mC/cm², so the filling law must replace it. Filling also matters more when the repulsion is weaker: in a simulation with the original $N=10^{13}$ cm⁻² but $w_0=0.01$, and with filled traps removed, the density at 100 mC/cm² was $3.81\times10^{12}$ cm⁻²; the filling law gives $3.84\times10^{12}$ and the plain logarithm $4.33\times10^{12}$. Real traps are also spread in depth, whereas the model has one central sheet. Moving the same charge to a quarter of the thickness from the cathode changes $d-x_c$ from $d/2$ to $3d/4$ and raises the voltage shift by half, far more than the corrections to $n$ found above. The remaining values are in the numerical output.

## Computed results

```
oxide thickness = 100 nm, T = 300 K
trap density N = 1.00e+13 cm-2
cross-section sigma0 = 3.00e-18 cm2
repulsion strength w0 = 0.050, reach s = 30 nm
initial capture probability P0 = 3.00e-05
area a = 282.74 nm2, area b = 286.36 nm2
density scale 1/a = 3.537e+11 cm-2, b/a = 1.0128
F0 = 1.179e+16 cm-2 = 1.889 mC/cm2
asymptotic gain per decade = 8.144e+11 cm-2
Q (mC/cm2), F (cm-2), F/F0, n law (cm-2), n sim (cm-2), shift (V)
1, 6.242e+15, 0.529, 1.503e+11, 1.493e+11, 0.349
10, 6.242e+16, 5.294, 6.506e+11, 6.516e+11, 1.509
100, 6.242e+17, 52.942, 1.410e+12, 1.408e+12, 3.272
local slope at largest Q = 7.993e+11 cm-2 per decade
a*n, simulated rate factor, exp(-b*n), exp(-a*n)
1, 0.3660, 0.3634, 0.3681
2, 0.1331, 0.1318, 0.1352
3, 0.0484, 0.0479, 0.0498
hard discs: a*n simulated = 1.904, log law = 4.013
weak repulsion (w0/5): n simulated = 3.813e+12 cm-2
weak repulsion: filling law = 3.835e+12 cm-2
weak repulsion: log law = 4.333e+12 cm-2
screening length d/pi = 31.8 nm
screened repulsion energy at s = 7.47 meV
Neglected effects at largest Q:
filled fraction n/N = 14.1 %
n with trap filling = 1.372e+12 cm-2 (-2.7 %)
n with exp(-b*n) = 1.397e+12 cm-2 (-1.0 %)
cathode field = 1.00 MV/cm
mean field at sheet = 1.33 MV/cm
anode field = 1.65 MV/cm
rough breakdown field = 10 MV/cm
n if sigma0 varies as 1/field = 1.312e+12 cm-2 (-6.9 %)
rough trap creation yield = 1e-07 per electron
created traps / N = 0.62 %
current = 1e-05 A/cm2, stress time = 10000 s
trap depth = 2.5 eV, cathode barrier = 3.1 eV
attempt rate = 1e+13 s-1, tunnelling mass = 0.42 m_e
log10 thermally emitted fraction = -25.0
log10 tunnel-emitted fraction = -28.9
surface electrons for leakage = 1e+13 cm-2
log10 cathode leakage (A/cm2) = -97.7
```
